# Flatband-Voltage Shift from Distributed Oxide Charge in a MOS Capacitor, part 1

(Sections cited here and not found follow in the second part.)

## First half: the flatband condition and the weight of each charge

### 1. One charged sheet

Let a perfectly conducting gate fill the region $x<0$, an oxide of permittivity $\varepsilon$ the region $0<x<t$, and a semiconductor the region $x>t$. Suppose for the moment that the gate and the semiconductor have equal work functions. With no charge in the oxide and no voltage on the gate, there is then no field anywhere.

Now place a sheet of charge $\sigma$ per unit area in the oxide at $x=x_0$. Its field lines must end on opposite charge, and in general some end on the gate and some in the semiconductor. We ask for the gate voltage at which none of them enter the semiconductor.

Let $F$ be the field component along $+x$. Gauss's law applied to a thin box around the sheet gives

$$
\varepsilon F(x_0^+)-\varepsilon F(x_0^-)=\sigma .
$$

There is no charge between the sheet and the semiconductor, so the field is constant there. It must be zero at the semiconductor, hence $F(x_0^+)=0$, and

$$
F(x)=-\frac{\sigma}{\varepsilon}\quad(0<x<x_0),\qquad F(x)=0\quad(x_0<x<t).
$$

For positive $\sigma$ the field between gate and sheet points towards the gate, which therefore carries the charge $-\sigma$. Since $F=-d\phi/dx$, where $\phi$ is the electrostatic potential, the potential of the gate relative to the semiconductor is

$$
\phi(0)-\phi(t)=\int_0^tF\,dx=-\frac{\sigma x_0}{\varepsilon}.
$$

This is the required gate voltage. The sheet and its image on the gate form a parallel-plate capacitor of thickness $x_0$, and the gate voltage has to supply the voltage across it. If the sheet is moved to the gate at fixed $\sigma$, the plates close up and the voltage vanishes. If it is moved to the semiconductor, the capacitor is as thick as the oxide and the voltage is largest in magnitude, $-\sigma t/\varepsilon$.

The rest of this half extends the result to any distribution of charge, to a permittivity that varies with depth, and to unequal work functions.

### 2. The stack and its conventions

The layers are planar and wide, so that edge fields can be ignored. All charges are averaged over the area, and the averaged quantities depend on $x$ alone. The oxide contains a charge density $\rho(x)$, which may have either sign. A sheet of charge at the oxide–semiconductor interface is counted as part of $\rho$, placed at $x=t$ on the oxide side. The semiconductor begins just beyond that sheet.

The potential is set to zero deep in the semiconductor. Its value at the semiconductor surface is the surface potential $\psi_s=\phi(t)$. The semiconductor is uniformly doped, so that at flatband it is neutral at every depth, with

$$
\phi=0\quad\text{and}\quad F=0\qquad\text{for } x>t .
$$

The gate voltage $V_G$ is what a voltmeter reads between gate and semiconductor. It measures the difference of their Fermi levels, not of their electrostatic potentials. With $E_m$ and $E_s$ the Fermi levels of gate and semiconductor, and $e>0$ the elementary charge,

$$
eV_G=E_s-E_m ,
$$

because a positive voltage lowers the energy of electrons in the gate. Let $W_m$ and $W_s$ be the work functions of gate and semiconductor. The local vacuum level lies at $E_m+W_m$ at the gate and at $E_s+W_s$ in the semiconductor bulk. Its difference is $-e$ times the difference of potential, so

$$
-e\,[\phi(0)-0]=(E_m+W_m)-(E_s+W_s)=-eV_G+(W_m-W_s).
$$

Dividing by $-e$ gives

$$
\phi(0)=V_G-\phi_{ms},\qquad \phi_{ms}=\frac{W_m-W_s}{e}.
$$

Here $\phi_{ms}$ is a voltage. Fixed dipoles of atomic thickness at the two contacts can be absorbed in it by using effective work functions. The flatband voltage $V_{FB}$ is the value of $V_G$ at flatband, and its shift $\Delta V_{FB}=V_{FB}-\phi_{ms}$ is the part due to oxide charge.

### 3. The field of an arbitrary distribution

Let the permittivity $\varepsilon(x)$ depend on depth, as in a graded or layered dielectric. The displacement is $D=\varepsilon F$, and Gauss's law reads

$$
\frac{dD}{dx}=\rho(x).
$$

At flatband $D=0$ just inside the semiconductor. Integrating from a point $x$ in the oxide to $t$, with any interface sheet included, gives

$$
0-D(x)=\int_x^t\rho(x')\,dx',
\qquad
D(x)=-\int_x^t\rho(x')\,dx'.
$$

The displacement at depth $x$ is thus set by the charge between $x$ and the semiconductor. At the gate surface it equals the gate charge per unit area, $Q_g$, because the field inside the gate is zero:

$$
Q_g=D(0^+)=-\int_0^t\rho\,dx=-Q ,
$$

where $Q$ is the total oxide charge per unit area. At flatband the entire image charge is on the gate, wherever the oxide charge lies.

### 4. From the field to the voltage

The potential difference across the oxide is the integral of $F=D/\varepsilon$. With $\phi(t)=0$,

$$
\phi(0)=\int_0^t\frac{D(x)}{\varepsilon(x)}\,dx
=-\int_0^t\frac{dx}{\varepsilon(x)}\int_x^t\rho(x')\,dx'.
$$

The double integral runs over the triangle $0<x<x'<t$. At present $x'$ is integrated first, from $x$ to $t$. If $x$ is integrated first instead, then for a given $x'$ it runs from $0$ to $x'$:

$$
\phi(0)=-\int_0^t\rho(x')\left[\int_0^{x'}\frac{dx}{\varepsilon(x)}\right]dx'.
$$

The bracket is a function of the position of the charge,

$$
s(x)=\int_0^x\frac{dx'}{\varepsilon(x')} ,
$$

and is the inverse capacitance per unit area of the dielectric between the gate and the depth $x$. With $\phi(0)=V_{FB}-\phi_{ms}$ we have

$$
\boxed{V_{FB}=\phi_{ms}-\int_0^t\rho(x)\,s(x)\,dx } .
$$

Each slice of charge $\rho\,dx$ contributes what the single sheet of section 1 would contribute alone. The contributions add because the Poisson equation in the oxide is linear and the semiconductor, whose response is not linear, is neutral at flatband.

### 5. Uniform permittivity

If $\varepsilon$ is constant, $s(x)=x/\varepsilon$ and

$$
\Delta V_{FB}=-\frac1\varepsilon\int_0^t x\,\rho(x)\,dx .
$$

The same result follows without a double integral. The Poisson equation is $\phi''=-\rho/\varepsilon$, where a prime on $\phi$ denotes $d/dx$. Moreover,

$$
\frac{d}{dx}\left(x\phi'-\phi\right)=\phi'+x\phi''-\phi'=x\phi''=-\frac{x\rho}{\varepsilon}.
$$

Integrate from the gate to just beyond the interface sheet. There $\phi'=0$ and $\phi=0$ at flatband, while at $x=0$ the term $x\phi'$ vanishes. The left side becomes $0-[0-\phi(0)]=\phi(0)$, which reproduces the formula. The factor $x$ enters because the potential is fixed at one end of the oxide and the slope at the other.

Let $C_{ox}=\varepsilon/t$ be the oxide capacitance per unit area. If $Q\neq0$, the charge centroid is

$$
\bar x=\frac1Q\int_0^t x\rho\,dx,
\qquad\text{so that}\qquad
\Delta V_{FB}=-\frac{Q}{C_{ox}}\,\frac{\bar x}{t}.
$$

For charge of one sign $\bar x$ lies inside the oxide. For charge of mixed sign it need not, and the integral of $x\rho$ is then the safer quantity to think about.

### 6. Why charge next to the gate counts for little

Compare a sheet at depth $x$ with an equal sheet at the semiconductor interface, in the same oxide. The ratio of their shifts is

$$
\frac{-\sigma x/\varepsilon}{-\sigma t/\varepsilon}=\frac xt .
$$

It tends to zero at the gate. For a distribution confined to $0\le x\le d$, whatever its signs,

$$
|\Delta V_{FB}|
=\frac1\varepsilon\left|\int_0^d x\rho\,dx\right|
\le\frac1\varepsilon\int_0^d x|\rho|\,dx
\le\frac d\varepsilon\int_0^d|\rho|\,dx .
$$

The first inequality holds because cancellation between signs can only reduce an integral, the second because $x\le d$. This is the exact sense in which near-gate charge is negligible: the shift vanishes with $d$ if the amount of charge per unit area, counted without sign, stays bounded. Closeness to the gate is not sufficient if that amount grows as the layer becomes thinner. Section 10 treats such a case.

The absolute shift $-\sigma x/\varepsilon$ of a near-gate sheet does not contain $t$. In a thinner oxide the same sheet at the same distance from the gate gives the same voltage, although it is a larger fraction of what an interface sheet would give.

### 7. What a series of thicknesses can tell

A single flatband voltage determines one weighted integral of the charge and not its profile. More can be learned from capacitors that differ in $t$ alone. Suppose that each contains a sheet $\sigma_g$ at a fixed distance $d$ from the gate, a uniform density $\rho_0$, and an interface sheet $\sigma_i$, all independent of $t$. Then

$$
V_{FB}(t)=\phi_{ms}-\frac{1}{\varepsilon}\left[\sigma_g d+\rho_0\int_0^t x\,dx+\sigma_i t\right]
=\left(\phi_{ms}-\frac{\sigma_g d}{\varepsilon}\right)-\frac{\sigma_i}{\varepsilon}\,t-\frac{\rho_0}{2\varepsilon}\,t^2 .
$$

The interface charge gives a slope and the uniform charge a curvature. The near-gate charge changes the intercept, where it cannot be told apart from a change of $\phi_{ms}$. The separation fails if growing a thicker oxide also changes the charges.

### 8. Worked example: a silicon carbide capacitor

Take SiO$_2$ of thickness $t=50$ nm and relative permittivity 3.9 on n-type 4H-SiC. The oxide holds three charges:

- near the gate, $\rho_1=(eN/\lambda)\,e^{-x/\lambda}$;
- throughout the oxide, $\rho_2=eN_u/t$;
- near the SiC, $\rho_3=-(eN/\lambda)\,e^{-(t-x)/\lambda}$.

Here $N=1.0\times10^{12}$ cm$^{-2}$, $N_u=2.0\times10^{11}$ cm$^{-2}$ and $\lambda=1.0$ nm. The two edge charges are mirror images of each other with opposite sign.

The oxide capacitance is $C_{ox}=69.06$ nF/cm$^2$. A convenient unit is the shift that $N$ charges would cause at the interface,

$$
\frac{eN}{C_{ox}}=\frac{1.602\times10^{-19}\times1.0\times10^{12}\ \text{C/cm}^2}{69.06\times10^{-9}\ \text{F/cm}^2}=2.32\ \text{V}.
$$

For the near-gate charge, integration by parts gives

$$
\int_0^t\frac{x}{\lambda}e^{-x/\lambda}dx
=\left[-xe^{-x/\lambda}\right]_0^t+\int_0^te^{-x/\lambda}dx
=\lambda-(t+\lambda)e^{-t/\lambda}.
$$

Since $e^{-50}$ is negligible, this is $\lambda$, and the centroid is 1.00 nm from the gate. The mirrored charge has its centroid at $t-\lambda=49.00$ nm, and the uniform charge at $t/2=25.00$ nm. The shifts are

$$
\Delta V_1=-2.32\times\frac{1}{50}=-0.046\ \text{V},
$$

$$
\Delta V_2=-0.2\times2.32\times\frac{25}{50}=-0.232\ \text{V},
$$

$$
\Delta V_3=+2.32\times\frac{49}{50}=+2.27\ \text{V}.
$$

Their sum is $\Delta V_{FB}=+2.00$ V. The net oxide charge is positive, $+2.0\times10^{11}\,e$ per cm$^2$, and if all of it sat at the interface it would shift the flatband voltage by $-0.46$ V. The true shift is positive and more than four times larger in magnitude. The edge charges cancel in the total charge but not in the voltage, since their weights are 2% and 98% of the interface weight.

The formula was tested against a numerical solution of the nonlinear Poisson equation through oxide and SiC, in which the gate voltage was varied until $\psi_s=0$. The formula gives $+1.9951$ V and the numerical solution $+1.9956$ V.

A second test used the same charges with a graded permittivity $\varepsilon(x)=\varepsilon_{ox}[1+1.3(x/t)^2]$, where $\varepsilon_{ox}$ is the previous constant value. The weight is then

$$
s(x)=\frac1{\varepsilon_{ox}}\int_0^x\frac{dx'}{1+1.3(x'/t)^2}
=\frac{t}{\sqrt{1.3}\,\varepsilon_{ox}}\arctan\!\left(\sqrt{1.3}\,\frac xt\right).
$$

The formula gives $+1.4665$ V and the numerical solution $+1.4669$ V. The shift is smaller than before because the larger permittivity near the SiC adds less to $s$ there. Next to the gate $s\approx x/\varepsilon_{ox}$ as before, so the near-gate charge remains weak.

## Second half: other gate voltages, exceptions and real devices

### 9. The whole curve shifts, and the image charge divides

From the first half we take the following. The gate surface is at $x=0$ and the semiconductor surface at $x=t$. The oxide charge density is $\rho(x)$, with total $Q$ per unit area. The gate potential is $\phi(0)=V_G-\phi_{ms}$, measured from the semiconductor bulk, and $\psi_s=\phi(t)$. The flatband voltage is

$$
V_{FB}=\phi_{ms}-\int_0^t\rho(x)s(x)\,dx,\qquad s(x)=\int_0^x\frac{dx'}{\varepsilon(x')},
$$

with $s=x/\varepsilon$ for uniform permittivity. In the example, $t=50$ nm, $N=1.0\times10^{12}$ cm$^{-2}$ is the number in each edge charge, and $eN/C_{ox}=2.32$ V.

**Any gate voltage.** Away from flatband the semiconductor carries a charge $Q_s$ per unit area. The field vanishes deep in its bulk, so Gauss's law over the semiconductor gives $0-D(t^+)=Q_s$, where $t^+$ lies just beyond the interface sheet. Integrating $dD/dx=\rho$ back into the oxide,

$$
D(x)=-Q_s-\int_x^t\rho(x')\,dx'.
$$

The potential drop across the oxide is the integral of $D/\varepsilon$:

$$
V_G-\phi_{ms}-\psi_s=-Q_s\,s(t)-\int_0^t\rho(x)s(x)\,dx .
$$

The last term is treated exactly as in section 4. Since $s(t)=1/C_{ox}$, and the charge integral together with $\phi_{ms}$ makes up $V_{FB}$,

$$
V_G=V_{FB}+\psi_s-\frac{Q_s(\psi_s)}{C_{ox}} .
$$

The semiconductor enters through the relation $Q_s(\psi_s)$, which does not involve the oxide. If the oxide charge is independent of $V_G$, it appears in $V_{FB}$ alone. The gate voltage for every value of $\psi_s$ is then changed by the same $\Delta V_{FB}$, and the curve of $Q_s$ against $V_G$ moves rigidly. This requires that $Q_s$ have the same dependence on $\psi_s$ in both curves, as in equilibrium or in sweeps with the same history.

The rigid shift was tested with the charges of section 8. For $V_G-\phi_{ms}=-3.0$, $-0.5$, $+0.5$ and $+1.5$ V, the value of $Q_s$ without oxide charge was compared with its value with the charge present and the gate voltage raised by $\Delta V_{FB}$. The two agreed within 0.3% of $Q_s$ in each case.

**Fixed gate voltage.** In section 3 the gate carried the entire image charge, because the gate voltage had been adjusted to flatband. If $V_G$ is held fixed while a small sheet $\sigma$ is added at depth $x$, the image divides between gate and semiconductor. Define the semiconductor capacitance $C_s=-dQ_s/d\psi_s$, which is positive, because a higher surface potential attracts electrons or repels holes. The sheet changes $V_{FB}$ by $-\sigma s(x)$, so to first order

$$
0=-\sigma s(x)+\delta\psi_s-\frac{\delta Q_s}{C_{ox}},
\qquad
\delta\psi_s=-\frac{\delta Q_s}{C_s}.
$$

Substituting the second relation into the first gives

$$
\delta Q_s\left(\frac1{C_s}+\frac1{C_{ox}}\right)=-\sigma s(x).
$$

The bracket is the inverse of the series capacitance $C$ of the whole device. Hence

$$
\delta Q_s=-\sigma\,s(x)\,C,\qquad \frac1C=\frac1{C_{ox}}+\frac1{C_s}.
$$

For uniform permittivity the share of the image that lies in the semiconductor is

$$
-\frac{\delta Q_s}{\sigma}=\frac xt\,\frac{C}{C_{ox}}\le\frac xt .
$$

Neutrality requires $\delta Q_g+\sigma+\delta Q_s=0$, so the gate holds the rest. The semiconductor responds weakly to near-gate charge at every gate voltage, and not just at flatband.

The numerical solution, with no other oxide charge, shows this. At $V_G-\phi_{ms}=+3.0$ V the n-type SiC is in accumulation, with many electrons at its surface and a large $C_s$. The shares for sheets at 2, 25 and 48 nm are 0.039, 0.491 and 0.943, slightly below the values 0.04, 0.50 and 0.96 of $x/t$. At $-2.0$ V the surface is depleted and $C_s$ is small. The shares fall to 0.010, 0.13 and 0.25. The semiconductor model contains donors and electrons but no holes, so that no inversion layer can form.

The two descriptions agree. Lowering $V_G$ by $\sigma s(x)$ changes $Q_s$ by $+C\sigma s(x)$, since $dQ_s/dV_G=-C$. This cancels the image charge in the semiconductor and restores its original state.

We have shown that each oxide charge shifts the flatband voltage in proportion to $s(x)$, so that a limited charge near the gate counts for little, and that charge independent of gate voltage shifts the whole curve rigidly. What remains is to treat dipole layers, gates that are not perfect conductors, the local effects of near-gate charge, charge that moves or depends on gate voltage, and the comparison with real devices.
